**Lowest-order linewidth of a longitudinal phonon decaying into two flexural phonons**

For a tension-free isotropic sheet, the energy relaxation rate tends to $\Gamma_0=k_BTJ/(16C\rho^{1/2}\kappa^{3/2})$ as the wavevector $q\to0$ at fixed temperature $T>0$. Here $\rho$ is the areal density, $\lambda$ and $\mu$ are the Lamé constants, $\kappa$ is the bending rigidity, $C=\lambda+2\mu$ and $J=(\lambda+\mu)^2+\mu^2/2$. The program asserts that the cubic vertex agrees with the full nonlinear stretching energy, and that on-shell rates agree with explicit broadened sums over wavevectors. It also steps thermal flexural oscillators in time under a uniform oscillating strain, without the golden rule, and obtains 0.3697 ps⁻¹ against 0.3691 ps⁻¹ from the formula. Further assertions cover the temperature law, the finite-wavevector correction, the cubic fall of the width under tension, and the one-loop stiffening integral. For round, graphene-like parameters at 300 K, the width equals the phonon frequency at a wavelength of 365 nm. The output also shows that a strain of 0.1 % removes the plateau, and that the one-loop correction to the bending rigidity is 4.5 times the bare value at 0.573 nm⁻¹, the wavevector of the flexural phonons into which the 365 nm phonon decays, so the constant width cannot be taken as the true limit at $q=0$.

## Numerical verification

```python
"""Linewidth of a longitudinal (L) phonon decaying into two flexural (F) phonons.

Result under test, for a tension-free isotropic sheet as q -> 0 at fixed T > 0:
    Gamma0 = kB*T*J / (16*C*sqrt(rho)*kappa**1.5),  J = (lam+mu)**2 + mu**2/2
rho: areal density; lam, mu: Lame constants; C = lam + 2 mu; kappa: bending
rigidity; L frequency v*q; F frequency b*k**2, or sqrt(b^2 k^4 + s^2 k^2)
under tension sigma = rho*s^2. Gamma is the energy relaxation rate, equal to
the full linewidth in angular frequency. SI units are used internally.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as charge
from scipy.optimize import minimize_scalar

# Round parameters, roughly those of a suspended graphene sheet
rho, lam, mu, kappa = 7.6e-7, 50.0, 150.0, 1.5 * charge
temperature, lattice_constant, strain_example = 300.0, 0.246e-9, 1e-3
C = lam + 2 * mu
v, b = np.sqrt(C / rho), np.sqrt(kappa / rho)
J = (lam + mu)**2 + mu**2 / 2
NM = 1e9          # one inverse nanometre in inverse metres
PS = 1e12         # one inverse picosecond in inverse seconds


def plateau(T):
    return kB * T * J / (16 * C * np.sqrt(rho) * kappa**1.5)


def bose(omega, T):
    return 1 / np.expm1(hbar * omega / (kB * T))


def vertex(kx, ky, px, py):
    return lam * (kx * px + ky * py) + 2 * mu * kx * px


def decay_rate(q, T, s=0.0, n_angles=128):
    """On-shell decay rate at finite q, full Bose factors, optional tension."""
    theta = 2 * np.pi * (np.arange(n_angles) + 0.5) / n_angles
    c, sn = np.cos(theta), np.sin(theta)

    def pair(p):
        k1 = np.sqrt(p**2 + q**2 / 4 + p * q * c)
        k2 = np.sqrt(p**2 + q**2 / 4 - p * q * c)
        w1 = k1 * np.sqrt(b**2 * k1**2 + s**2)
        w2 = k2 * np.sqrt(b**2 * k2**2 + s**2)
        return k1, k2, w1, w2

    low = np.zeros(n_angles)
    high = np.full(n_angles, np.sqrt(v * q / (2 * b)))
    for _ in range(70):
        mid = (low + high) / 2
        _, _, w1, w2 = pair(mid)
        above = w1 + w2 > v * q
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    p = (low + high) / 2
    k1, k2, w1, w2 = pair(p)
    # (d omega/dk)/k for each flexural phonon
    g1 = (2 * b**2 * k1**2 + s**2) / w1
    g2 = (2 * b**2 * k2**2 + s**2) / w2
    slope = g1 * (p + q * c / 2) + g2 * (p - q * c / 2)
    G = vertex(q / 2 + p * c, p * sn, q / 2 - p * c, -p * sn)
    f = p / slope * G**2 / (w1 * w2) * (1 + bose(w1, T) + bose(w2, T))
    return hbar * q / (32 * np.pi * rho**3 * v) * 2 * np.pi * np.mean(f)


def scattering_rate(q, T):
    """Net rate of L(q) + F(k) -> F(k+q), continuum dispersion."""
    kx = (v / b - q) / 2
    ky = np.linspace(-4 * kx, 4 * kx, 4001)
    w1, w2 = b * (kx**2 + ky**2), b * ((kx + q)**2 + ky**2)
    G = vertex(kx, ky, kx + q, ky)
    f = G**2 / (w1 * w2) * (bose(w1, T) - bose(w2, T))
    total = np.sum(f) * (ky[1] - ky[0])
    return hbar * total / (32 * np.pi * rho**3 * v * b)


def broadened_golden_rule(q, T, channel):
    """Explicit sum over wavevectors of 2 pi |M|^2/hbar^2 with a narrow Gaussian."""
    area = 1e-12
    if channel == "decay":
        p0 = np.sqrt(v * q / (2 * b))
        x = q / 2 + 1.3 * p0 * (2 * (np.arange(1600) + 0.5) / 1600 - 1)
        y = 1.3 * p0 * (2 * (np.arange(1600) + 0.5) / 1600 - 1)
        width = 0.01 * v * q
    else:
        k0 = (v / b - q) / 2
        x = k0 * np.linspace(0.95, 1.05, 401)
        y = k0 * np.linspace(-3, 3, 1201)
        width = 0.005 * v * q
    kx, ky = np.meshgrid(x, y, indexing="ij")
    if channel == "decay":
        px, py = q - kx, -ky
    else:
        px, py = kx + q, ky
    w1, w2 = b * (kx**2 + ky**2), b * (px**2 + py**2)
    if channel == "decay":
        detuning, weight = v * q - w1 - w2, 0.5 * (1 + bose(w1, T) + bose(w2, T))
    else:
        detuning, weight = v * q + w1 - w2, bose(w1, T) - bose(w2, T)
    M2 = (area**2 * q**2 * (hbar / (2 * rho * area))**3
          * vertex(kx, ky, px, py)**2 / (v * q * w1 * w2))
    delta = np.exp(-0.5 * (detuning / width)**2) / (np.sqrt(2 * np.pi) * width)
    states = area * (x[1] - x[0]) * (y[1] - y[0]) / (4 * np.pi**2)
    return 2 * np.pi / hbar**2 * states * np.sum(M2 * weight * delta)


def classical_absorption_width(T, drive):
    """Damping from work done by uniform strain e0*sin(drive*t) on thermal F modes.

    The equations of motion are stepped in time. Two initial conditions give the
    exact thermal average for each linear oscillator. No golden rule is used.
    """
    e0 = 5e-4 * rho * b * drive / C
    theta = np.pi * np.arange(5) / 5
    depth = (e0 * (lam + 2 * mu * np.cos(theta)**2) / (rho * b * drive))[None, :, None]
    w = np.linspace(0.3, 0.7, 801)       # mode frequency / drive frequency
    X = np.zeros((2, 5, w.size))
    V = np.zeros_like(X)
    X[0], V[1] = 1.0, 1.0
    per_period = 24
    h = 2 * np.pi / per_period
    ch, sh = np.cos(w * h / 2), np.sin(w * h / 2)
    gains = []
    for step in range(80 * per_period):
        X, V = ch * X + sh * V, ch * V - sh * X
        V = V - h * depth * np.sin((step + 0.5) * h) * X
        X, V = ch * X + sh * V, ch * V - sh * X
        if step + 1 in (40 * per_period, 80 * per_period):
            gains.append(0.5 * np.sum(X**2 + V**2, axis=0) - 1)
    growth = (gains[1] - gains[0]) / (40 * 2 * np.pi)
    per_angle = np.sum(growth, axis=1) * (w[1] - w[0])
    power = kB * T * drive**2 * 2 * np.pi * np.mean(per_angle) / (8 * np.pi**2 * b)
    return power / (0.5 * C * e0**2)


# --- Vertex from the full nonlinear stretching energy on a periodic square ---
grid = 2 * np.pi * np.arange(32) / 32
xg, yg = np.meshgrid(grid, grid, indexing="ij")


def stretching_energy(U, H1, H2):
    # u_x = U sin(3x), h = H1 cos(x+2y) + H2 cos(2x-2y)
    hx = -H1 * np.sin(xg + 2 * yg) - 2 * H2 * np.sin(2 * xg - 2 * yg)
    hy = -2 * H1 * np.sin(xg + 2 * yg) + 2 * H2 * np.sin(2 * xg - 2 * yg)
    exx, eyy, exy = 3 * U * np.cos(3 * xg) + hx**2 / 2, hy**2 / 2, hx * hy / 2
    return np.mean(lam / 2 * (exx + eyy)**2 + mu * (exx**2 + eyy**2 + 2 * exy**2))


mixed = sum(i * j * m * stretching_energy(i, j, m)
            for i in (-1, 1) for j in (-1, 1) for m in (-1, 1)) / 8
vertex_formula = -0.25 * 3 * vertex(1, 2, 2, -2)
assert abs(mixed / vertex_formula - 1) < 1e-10

# --- Phase space and thermal factors of both channels ---
q_test = 0.1 * NM
decay_sum = broadened_golden_rule(q_test, temperature, "decay")
decay_shell = decay_rate(q_test, temperature)
assert abs(decay_sum / decay_shell - 1) < 0.005      # finite Gaussian width
scatter_sum = broadened_golden_rule(q_test, temperature, "scattering")
scatter_shell = scattering_rate(q_test, temperature)
assert abs(scatter_sum / scatter_shell - 1) < 0.01   # finite Gaussian width
scatter_ratio = (scattering_rate(0.01 * NM, temperature)
                 / scattering_rate(0.005 * NM, temperature))
assert abs(scatter_ratio - 2) < 0.02

# --- Plateau: quantum limit and independent classical dynamics ---
gamma0 = plateau(temperature)
limit_ratio = decay_rate(1e-4 * NM, temperature) / gamma0
assert abs(limit_ratio - 1) < 1e-4
gamma_classical = classical_absorption_width(temperature, v * q_test)
assert abs(gamma_classical / gamma0 - 1) < 0.02      # finite observation time

# --- Temperature law, including the zero-temperature regime ---
for T in (0.5, 3.0, 10.0, 300.0):
    q = 0.1 * NM
    law = (hbar * q * J / (64 * rho**3 * v * b**3)
           / np.tanh(hbar * v * q / (4 * kB * T)))
    assert abs(decay_rate(q, T) / law - 1) < 0.01    # corrections of order b*q/v
cold_ratio = decay_rate(0.01 * NM, 0.01) / (v * 0.01 * NM)
cold_formula = hbar * J / (64 * rho**3 * v**2 * b**3)
assert abs(cold_ratio / cold_formula - 1) < 0.01

# --- Leading classical finite-wavevector correction ---
small = b * q_test / (2 * v)
correction_numeric = (decay_rate(q_test, 3e4) / plateau(3e4) - 1) / small
correction_formula = mu * (2 * lam + 3 * mu) / J
assert abs(correction_numeric / correction_formula - 1) < 0.03

# --- Tension destroys the plateau ---
sigma = 2 * (lam + mu) * strain_example
s_example = np.sqrt(sigma / rho)


def tension_factor(q, s):
    half = v * q / 2
    # stable form of the positive root of b^2 p^4 + s^2 p^2 = half^2
    p2 = 2 * half**2 / (s**2 + np.sqrt(s**4 + 4 * b**2 * half**2))
    y = b * np.sqrt(p2) / s
    return 2 * y**3 / (np.sqrt(1 + y**2) * (1 + 2 * y**2))


for q in (0.003 * NM, 0.03 * NM, 0.3 * NM):
    numeric = decay_rate(q, temperature, s_example) / gamma0
    assert abs(numeric / tension_factor(q, s_example) - 1) < 0.03  # order (s/v)^2, b*q/v
tension_power = np.log2(decay_rate(0.001 * NM, temperature, s_example)
                        / decay_rate(0.0005 * NM, temperature, s_example))
assert abs(tension_power - 3) < 0.02

# --- Flexural self-interaction: relaxed modulus and one-loop integral ---
Y = 4 * mu * (lam + mu) / C
relaxed = minimize_scalar(lambda exx: lam / 2 * (exx + 1)**2 + mu * (exx**2 + 1)).fun
assert abs(2 * relaxed / Y - 1) < 1e-8
radial = (np.arange(400) + 0.5) / 400
angle = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
r, a = np.meshgrid(radial, angle, indexing="ij")
inside = r * np.sin(a)**4 / (1 + r**2 - 2 * r * np.cos(a))**2
k_out = 1 / r
outside = k_out**3 * np.sin(a)**4 / (1 + k_out**2 - 2 * k_out * np.cos(a))**2
loop = np.mean(inside + outside) * 2 * np.pi / (4 * np.pi**2)
assert abs(loop / (3 / (16 * np.pi)) - 1) < 2e-3
q_G = np.sqrt(loop * kB * temperature * Y) / kappa
q1 = gamma0 / v
p1 = np.sqrt(v * q1 / (2 * b))
stiffening_q1 = (q_G / p1)**2
stiffening_formula = 24 * mu * (lam + mu) / (np.pi * J)
assert abs(stiffening_q1 / stiffening_formula - 1) < 3e-3
strain_q1 = kappa * p1**2 / (2 * (lam + mu))

print("INPUTS (round values, roughly graphene)")
print(f"areal density = {rho:.2e} kg/m^2")
print(f"lambda = {lam:.0f} N/m, mu = {mu:.0f} N/m")
print(f"bending rigidity = {kappa/charge:.2f} eV, T = {temperature:.0f} K")
print(f"thermal energy kB*T = {1e3*kB*temperature/charge:.2f} meV")
print("DERIVED CONSTANTS")
print(f"C = {C:.0f} N/m, J = {J:.0f} (N/m)^2, Y = {Y:.1f} N/m")
print(f"v = {v/1e3:.2f} km/s, b = {b*1e6:.4f} nm^2/ps")
print("PLATEAU")
print(f"Gamma0 = {gamma0/PS:.4f} 1/ps = {1e3*hbar*gamma0/charge:.4f} meV")
print(f"lifetime 1/Gamma0 = {PS/gamma0:.3f} ps")
print(f"classical dynamics: Gamma = {gamma_classical/PS:.4f} 1/ps")
print(f"Gamma(q=1e-4 1/nm)/Gamma0 = {limit_ratio:.6f}")
print(f"q1 (Gamma0 = v q) = {q1/NM:.5f} 1/nm")
print(f"wavelength at q1 = {2*np.pi/q1*NM:.0f} nm")
print(f"flexural wavevector at q1 = {p1/NM:.3f} 1/nm")
print(f"zero-temperature Gamma/omega = {cold_formula:.5f}")
print("TABLE: q, p in 1/nm; omega, Gamma, Gamma_strained in 1/ps")
print("q | omega | p | Gamma | omega/Gamma | Gamma_strained | dkappa/kappa")
for q_nm in (1.0, 0.3, 0.1, 0.03, 0.01, 0.003):
    q = q_nm * NM
    p = np.sqrt(v * q / (2 * b) - q**2 / 4)
    rate = decay_rate(q, temperature)
    strained = decay_rate(q, temperature, s_example)
    print(f"{q_nm:.3f} | {v*q/PS:.4f} | {p/NM:.3f} | {rate/PS:.4f} | "
          f"{v*q/rate:.3f} | {strained/PS:.3e} | {(q_G/p)**2:.3f}")
print("CHECKS AND NEGLECTED EFFECTS")
print(f"vertex: energy / formula = {mixed/vertex_formula:.8f}")
print(f"decay at 0.1 1/nm: k-sum / on-shell = {decay_sum/decay_shell:.5f}")
print(f"finite-q coefficient: numeric {correction_numeric:.4f}, "
      f"formula {correction_formula:.4f}")
quantum = (hbar * v * q_test / (4 * kB * temperature))**2 / 3
print(f"relative quantum correction at 0.1 1/nm = {quantum:.2e}")
print(f"example strain = {100*strain_example:.2f} %, tension = {sigma:.3f} N/m")
print(f"flexural sound speed s = {s_example/1e3:.3f} km/s")
print(f"power of q under tension = {tension_power:.3f}")
print(f"strain giving b*p1 = s at q1 (bare Hooke law) = {100*strain_q1:.4f} %")
print(f"one-loop wavevector q_G = {q_G/NM:.3f} 1/nm")
print(f"one-loop dkappa/kappa at the flexural wavevector for q1 = {stiffening_q1:.3f}")
print(f"L+F->F rate at 0.1 1/nm (continuum only) = {scatter_shell/PS:.3e} 1/ps")
print(f"L+F->F rate ratio on doubling q = {scatter_ratio:.4f}")
print(f"L+F->F threshold k (q->0) = {v/(2*b)/NM:.2f} 1/nm")
print(f"zone-corner wavevector = {4*np.pi/(3*lattice_constant)/NM:.2f} 1/nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (round values, roughly graphene)
areal density = 7.60e-07 kg/m^2
lambda = 50 N/m, mu = 150 N/m
bending rigidity = 1.50 eV, T = 300 K
thermal energy kB*T = 25.85 meV
DERIVED CONSTANTS
C = 350 N/m, J = 51250 (N/m)^2, Y = 342.9 N/m
v = 21.46 km/s, b = 0.5623 nm^2/ps
PLATEAU
Gamma0 = 0.3691 1/ps = 0.2429 meV
lifetime 1/Gamma0 = 2.710 ps
classical dynamics: Gamma = 0.3697 1/ps
Gamma(q=1e-4 1/nm)/Gamma0 = 1.000002
q1 (Gamma0 = v q) = 0.01720 1/nm
wavelength at q1 = 365 nm
flexural wavevector at q1 = 0.573 1/nm
zero-temperature Gamma/omega = 0.00235
TABLE: q, p in 1/nm; omega, Gamma, Gamma_strained in 1/ps
q | omega | p | Gamma | omega/Gamma | Gamma_strained | dkappa/kappa
1.000 | 21.4599 | 4.339 | 0.3794 | 56.562 | 3.452e-01 | 0.078
0.300 | 6.4380 | 2.388 | 0.3716 | 17.324 | 2.737e-01 | 0.257
0.100 | 2.1460 | 1.380 | 0.3699 | 5.802 | 1.447e-01 | 0.770
0.030 | 0.6438 | 0.756 | 0.3693 | 1.743 | 2.015e-02 | 2.565
0.010 | 0.2146 | 0.437 | 0.3691 | 0.581 | 1.054e-03 | 7.692
0.003 | 0.0644 | 0.239 | 0.3691 | 0.174 | 2.983e-05 | 25.636
CHECKS AND NEGLECTED EFFECTS
vertex: energy / formula = 1.00000000
decay at 0.1 1/nm: k-sum / on-shell = 1.00010
finite-q coefficient: numeric 1.6160, formula 1.6098
relative quantum correction at 0.1 1/nm = 6.22e-05
example strain = 0.10 %, tension = 0.400 N/m
flexural sound speed s = 0.725 km/s
power of q under tension = 2.999
strain giving b*p1 = s at q1 (bare Hooke law) = 0.0197 %
one-loop wavevector q_G = 1.211 1/nm
one-loop dkappa/kappa at the flexural wavevector for q1 = 4.472
L+F->F rate at 0.1 1/nm (continuum only) = 2.997e-04 1/ps
L+F->F rate ratio on doubling q = 2.0000
L+F->F threshold k (q->0) = 19.08 1/nm
zone-corner wavevector = 17.03 1/nm
ALL CHECKS PASSED
```
